# Appendix: The Nozières–Pines interpolation formula

## 1. System, conventions and premises

Nonrelativistic electrons of mass $m$ and density $n$ occupy a volume $V$ filled with a rigid, uniform, neutralising background. Gaussian units are used. The Coulomb interaction then has the Fourier transform $v_q=4\pi e^2/q^2$, and the background removes its $q=0$ component. The Bohr radius is $a_0=\hbar^2/me^2$, and the unit of energy is the rydberg, $\mathrm{Ry}=e^2/2a_0$.

The density parameter $r_s$ is defined by $\tfrac{4\pi}{3}(r_sa_0)^3=1/n$. With $k_F^3=3\pi^2n$, the Fermi wave number and the Fermi energy are

$$k_F=\frac{1}{\alpha r_sa_0},\qquad E_F=\frac{\hbar^2k_F^2}{2m}=\frac{\mathrm{Ry}}{(\alpha r_s)^2},\qquad \alpha=\left(\frac{4}{9\pi}\right)^{1/3}. \tag{1}$$

The Fermi velocity is $v_F=\hbar k_F/m$, and the plasma frequency is $\omega_p=(4\pi ne^2/m)^{1/2}$. The density of states per volume at the Fermi level, for both spins together, is $N_F=k_F^3/(2\pi^2E_F)=3n/(mv_F^2)$. It defines the Thomas–Fermi wave number $q_s$ through $q_s^2=4\pi e^2N_F=4k_F/(\pi a_0)$.

A momentum transfer $\hbar q$ will be measured on two scales:

$$z=\frac{q}{2k_F},\qquad y=\frac{q}{q_s},\qquad z=\kappa y,\qquad \kappa^2=\frac{\alpha r_s}{\pi}. \tag{2}$$

These definitions give three relations that fix the prefactors below:

$$v_qN_F=\frac{1}{y^2},\qquad E_F\kappa^4=\frac{\mathrm{Ry}}{\pi^2},\qquad \frac1n\int\frac{d^3q}{(2\pi)^3}=12\int z^2\,dz. \tag{3}$$

The last one applies to isotropic integrands.

The correlation energy $\epsilon_c$ is the ground-state energy per electron minus the expectation value of the Hamiltonian per electron in the filled Fermi sphere. It is divided at a wave number $q_c$ into a part $\epsilon_<$ from $q<q_c$ and a part $\epsilon_>$ from $q>q_c$. The interpolation is defined by five premises.

- **P1.** The gas is uniform, spin-unpolarised and at zero temperature, and $V\to\infty$ at fixed $n$. Perturbation theory starts from the Fermi sphere, with the kinetic energy as the unperturbed Hamiltonian.
- **P2.** For $q<q_c$ the correlation energy is taken to be the sum of ring diagrams, that is, the random-phase approximation (RPA).
- **P3.** For $q>q_c$ it is taken to be the second-order energy of electron pairs with antiparallel spins. The direct and exchange terms of parallel spins are taken to cancel.
- **P4.** The dividing wave number is $q_c=\omega_p/v_F$.
- **P5.** Both parts are evaluated for $q_c/k_F\to0$ at fixed $q_c/q_s$, so that terms vanishing with $r_s$ are dropped. In addition, $\epsilon_<$ is expanded in $q_c/q_s$ and kept through the fifth power.

## 2. The spectrum of particle–hole pairs

Both parts are built from excitations that lift an electron from $\mathbf k$ inside the Fermi sphere to $\mathbf k+\mathbf q$ outside it. Write the components of these two vectors along $\mathbf q$ as $k_F(s-z)$ and $k_F(s+z)$. The excitation energy is

$$\Delta=E_F\left[(s+z)^2-(s-z)^2\right]=4E_Fzs=\hbar qv_F\,s.$$

The squared transverse component of $\mathbf k$, in units of $k_F^2$, must be less than $1-(s-z)^2$ and greater than $1-(s+z)^2$. For $0<s<1-z$ both bounds are positive, and the allowed cross-section is a ring of area $4\pi zs\,k_F^2$. For $|1-z|<s<1+z$ the lower bound is negative, and the cross-section is a disc of area $\pi[1-(s-z)^2]k_F^2$.

Multiplying the area by $k_F\,ds/(2\pi)^3$ gives the number of excitations per volume and per spin direction. It equals $N_FE_F\,z\,f(s)\,ds$, where

$$f(s)=\begin{cases}s, & 0<s<1-z,\\[2pt] \dfrac{1-(s-z)^2}{4z}, & |1-z|<s<1+z,\\[6pt] 0, & \text{otherwise.}\end{cases} \tag{4}$$

The density response of the free gas at imaginary frequency $i\omega$ is

$$\chi_0(q,i\omega)=-\frac{2}{V}\sum_{\mathbf k}\frac{2\Delta}{\Delta^2+\hbar^2\omega^2},$$

where the sum runs over these excitations and the prefactor accounts for both spin directions. Put $\omega=qv_Fu$. Equations (3) and (4) then give

$$Q\equiv-v_q\chi_0=\frac{R(z,u)}{y^2},\qquad R(z,u)=\int_0^\infty\frac{s\,f(s)}{s^2+u^2}\,ds. \tag{5}$$

The integrand is piecewise rational, and its integral is the Lindhard function

$$R=\frac12+\frac{1-z^2+u^2}{8z}\ln\frac{(1+z)^2+u^2}{(1-z)^2+u^2}-\frac u2\left[\arctan\frac{1+z}{u}+\arctan\frac{1-z}{u}\right].$$

As $z\to0$, $f(s)$ tends to $s$ on $0<s<1$ and to zero elsewhere, so that $R$ tends to

$$R_0(u)=\int_0^1\frac{s^2\,ds}{s^2+u^2}=1-u\arctan\frac1u. \tag{6}$$

Integrating over $u$ before $s$, and separately expanding the integrand for $u>1$, gives

$$\int_0^\infty R_0\,du=\frac\pi4,\qquad R_0=\frac{1}{3u^2}-\frac{1}{5u^4}+\frac{1}{7u^6}-\cdots. \tag{7}$$

## 3. The two parts as integrals

### Small momentum transfer

The RPA correlation energy of the gas specified in P1 is the ring sum

$$\epsilon_c^{\mathrm{RPA}}=\frac1n\int\frac{d^3q}{(2\pi)^3}\int_0^\infty\frac{\hbar\,d\omega}{2\pi}\left[\ln(1+Q)-Q\right].$$

The subtraction of $Q$ removes the first-order energy, which belongs to the expectation value in the Fermi sphere. By P2 the integral is restricted to $q<q_c$. Since $\hbar\,d\omega=4E_Fz\,du$, the measure becomes $(24E_F/\pi)\,z^3dz\,du$. Substituting $z=\kappa y$ and using Eq. (3) gives

$$\frac{\epsilon_<}{\mathrm{Ry}}=\frac{24}{\pi^3}\int_0^{y_c}y^3\,dy\int_0^\infty du\left[\ln\left(1+\frac{R}{y^2}\right)-\frac{R}{y^2}\right], \tag{8}$$

with $y_c=q_c/q_s$ and $R=R(\kappa y,u)$.

### Large momentum transfer

The interaction conserves total momentum, so it does not connect the Fermi sphere to states with a single particle–hole pair. In second order it scatters two electrons, $\mathbf k\sigma\to\mathbf k+\mathbf q,\sigma$ and $\mathbf p\sigma'\to\mathbf p-\mathbf q,\sigma'$, with excitation energies $\Delta$ and $\Delta'$. Rayleigh–Schrödinger perturbation theory gives the total energy shift

$$E_2=-\frac{1}{2V^2}\sum_{\mathbf q}\sum_{\mathbf k,\mathbf p}\sum_{\sigma,\sigma'}\frac{v_q\left(v_q-\delta_{\sigma\sigma'}\,v_{|\mathbf k-\mathbf p+\mathbf q|}\right)}{\Delta+\Delta'}, \tag{9}$$

where the initial states lie inside the Fermi sphere and the final states outside it. The first term in the bracket is the direct term. The second is the exchange term, which requires parallel spins.

Because $|\mathbf k-\mathbf p|\le2k_F$, the ratio of the two terms is bounded for $z>1$:

$$\left(1+\frac1z\right)^{-2}\le\frac{v_{|\mathbf k-\mathbf p+\mathbf q|}}{v_q}\le\left(1-\frac1z\right)^{-2}.$$

All energy denominators are positive. At given $q$, the magnitude of the parallel-spin contribution is therefore at most a fraction $(1-1/z)^{-2}-1$ of the antiparallel one, and this fraction tends to zero as $z\to\infty$. Exchange thus cancels the parallel-spin direct term in the limit of large $q$. Premise P3 extends this cancellation down to $q_c$.

Two of the four spin combinations are antiparallel, which cancels the factor $1/2$ in Eq. (9). The inversion $\mathbf p\to-\mathbf p$ shows that the second electron has the same distribution (4) as the first. With $\Delta+\Delta'=4E_Fz(s+s')$ and $z_c=q_c/2k_F$, the energy per electron is

$$\epsilon_>=-12\int_{z_c}^\infty z^2\,dz\,\frac{(v_qN_FE_Fz)^2}{4E_Fz}\,T(z),$$

where

$$T(z)=\int_0^\infty\!\!\int_0^\infty\frac{f(s)f(s')}{s+s'}\,ds\,ds'. \tag{10}$$

Equation (3) reduces this to

$$\frac{\epsilon_>}{\mathrm{Ry}}=-\frac{3}{\pi^2}\int_{z_c}^\infty T(z)\,\frac{dz}{z}. \tag{11}$$

The normalisations of Eqs. (8) and (11) can be compared. The integral

$$\int_0^\infty\frac{ss'\,du}{(s^2+u^2)(s'^2+u^2)}=\frac{\pi}{2(s+s')}$$

implies $\int_0^\infty R^2du=\pi T/2$. The term $-Q^2/2$ of the ring sum therefore contributes $-(6/\pi^2)\,T$ Ry per unit of $\ln q$. This is twice the integrand of Eq. (11), as required for a direct term that includes all four spin combinations.

### The dividing wave number

The definitions of Section 1 give $q_s^2v_F^2=3\omega_p^2$. For $z\to0$ and $u\gg1$, Eqs. (5) and (7) then yield $Q=1/(3u^2y^2)=\omega_p^2/\omega^2$. Continued to a real frequency $\Omega$, the dielectric function $1+Q$ becomes $1-\omega_p^2/\Omega^2$, whose zero is the plasmon at $\Omega=\omega_p$.

In the same limit $z\to0$, the pair energies extend up to $\hbar qv_F$. Premise P4 places the division where this upper edge reaches the plasmon energy $\hbar\omega_p$. In the variables (2),

$$y_c=\frac{1}{\sqrt3},\qquad z_c=\frac{\kappa}{\sqrt3}=\left(\frac{\alpha r_s}{3\pi}\right)^{1/2}. \tag{12}$$

Equivalently, $q_c/k_F=0.470\,r_s^{1/2}$.

## 4. Evaluation of the small-$q$ part

At fixed $y$, the argument $z=\kappa y$ vanishes with $r_s$, so P5 replaces $R$ by $R_0$ in Eq. (8). The density then drops out, and $\epsilon_<$ is a constant. With the first relation of Eq. (7),

$$\frac{\epsilon_<}{\mathrm{Ry}}=\frac{24}{\pi^3}\int_0^{y_c}y^3\left[W(y)-\frac{\pi}{4y^2}\right]dy,\qquad W(y)=\int_0^\infty\ln\left(1+\frac{R_0}{y^2}\right)du. \tag{13}$$

To expand $W$ at small $y$, introduce the comparison function $R_p=1/(3u^2+9/5)$, which shares the first two terms of the large-$u$ series (7). The logarithm splits identically into three terms:

$$\ln\left(1+\frac{R_0}{y^2}\right)=\ln\left(1+\frac{R_p}{y^2}\right)+\ln\frac{R_0}{R_p}+\ln\frac{1+y^2/R_0}{1+y^2/R_p}. \tag{14}$$

The first term is integrated with the formula

$$\int_0^\infty\ln\frac{u^2+a^2}{u^2+b^2}\,du=\pi(a-b),\qquad a,b\ge0,$$

which gives

$$\pi\left[\sqrt{\frac35+\frac{1}{3y^2}}-\sqrt{\frac35}\,\right]=\frac{\pi}{\sqrt3\,y}-\pi\sqrt{\frac35}+\frac{3\sqrt3\,\pi}{10}\,y+O(y^3).$$

The second term of Eq. (14) is independent of $y$. The same formula shows that $-\pi\sqrt{3/5}=\int_0^\infty\ln(3u^2R_p)\,du$. The two constants therefore combine into one convergent integral, whose value follows by quadrature:

$$J=\int_0^\infty\ln\left(3u^2R_0\right)du=-2.2319. \tag{15}$$

The third term of Eq. (14) is bounded in magnitude by $y^2\,|1/R_0-1/R_p|$, because $|\ln(1+a)-\ln(1+b)|\le|a-b|$ for $a,b\ge0$. The difference $1/R_0-1/R_p$ is bounded, and by Eq. (7) it is $O(u^{-2})$ at large $u$. It is thus integrable, and the third term contributes $O(y^2)$. Altogether,

$$W(y)=\frac{\pi}{\sqrt3\,y}+J+\frac{3\sqrt3\,\pi}{10}\,y+O(y^2). \tag{16}$$

Inserting this in Eq. (13) and integrating gives

$$\frac{\epsilon_<}{\mathrm{Ry}}=-\frac{3y_c^2}{\pi^2}+\frac{8y_c^3}{\sqrt3\,\pi^2}+\frac{6Jy_c^4}{\pi^3}+\frac{36\sqrt3\,y_c^5}{25\pi^2}+O(y_c^6). \tag{17}$$

The cubic term is the zero-point energy of the plasmons. By Eq. (3) there are $4z_c^3$ wave vectors per electron below $q_c$. Each carries $\hbar\omega_p/2=2E_F\kappa/\sqrt3$, and the product is $8y_c^3\,\mathrm{Ry}/(\sqrt3\,\pi^2)$.

At $y_c=1/\sqrt3$, the three terms of Eq. (17) that do not contain $J$ add up to $(-1+\tfrac89+\tfrac4{25})/\pi^2=11/(15\pi)^2$. Truncation according to P5 leaves

$$\frac{\epsilon_<}{\mathrm{Ry}}=B\equiv\frac{11}{(15\pi)^2}+\frac{2J}{3\pi^3}=-0.0430. \tag{18}$$

## 5. Evaluation of the large-$q$ part

### Series for $T(z)$

At $z=0$, the symmetry of Eq. (10) in $s$ and $s'$ and the substitution $s'=sw$ give

$$T(0)=2\int_0^1s^2\,ds\int_0^1\frac{w\,dw}{1+w}=\frac23\,(1-\ln2). \tag{19}$$

For general $z$, the representation $1/(s+s')=\int_0^\infty e^{-t(s+s')}dt$ factorises the double integral:

$$T(z)=\int_0^\infty F(t)^2\,dt,\qquad F(t)=\int_0^\infty f(s)\,e^{-ts}\,ds.$$

Integrating the polynomial pieces of Eq. (4) by parts yields

$$F(t)=\begin{cases}\dfrac{1}{t^2}\left[1-(1+t)\,e^{-t}\,\dfrac{\sinh zt}{zt}\right], & z\le1,\\[10pt] \dfrac{e^{-zt}\,(t\cosh t-\sinh t)}{z\,t^3}, & z\ge1.\end{cases} \tag{20}$$

For $z\le1$, use the expansions

$$\frac{\sinh zt}{zt}=\sum_{j=0}^\infty\frac{(zt)^{2j}}{(2j+1)!},\qquad \left(\frac{\sinh zt}{zt}\right)^2=\sum_{j=0}^\infty\frac{2^{2j+1}(zt)^{2j}}{(2j+2)!}.$$

The coefficient of $z^{2j}$ in $T$, for $j\ge1$, is then

$$c_j=\int_0^\infty t^{2j-4}\left[\frac{2^{2j+1}(1+t)^2e^{-2t}}{(2j+2)!}-\frac{2(1+t)\,e^{-t}}{(2j+1)!}\right]dt.$$

For $j\ge2$ the two terms converge separately. Each generates a convergent series of positive terms, which justifies term-by-term integration. With $\int_0^\infty t^le^{-at}dt=l!/a^{l+1}$,

$$c_j=\frac{(2j-4)!\,(2j-2)}{(2j+2)!}\left[16+4(2j-3)-2(2j+2)\right],$$

and the square bracket equals $4j$. For $j=1$ the integrand is

$$\frac13\left[\frac{d}{dt}\,\frac{e^{-t}-e^{-2t}}{t}+e^{-2t}\right],$$

so that $c_1=\tfrac13(-1+\tfrac12)=-\tfrac16$. Both cases are contained in

$$T(z)=T(0)+\sum_{j=1}^\infty c_jz^{2j},\qquad c_j=\frac{1}{(j+1)(2j+1)(2j-1)(2j-3)},\qquad z\le1. \tag{21}$$

For $z\ge1$, expressing the square through $\cosh2t$ and $\sinh2t$ gives

$$(t\cosh t-\sinh t)^2=\sum_{j=1}^\infty\frac{2^{2j+1}\,(2j)(2j+3)}{(2j+4)!}\,t^{2j+4}.$$

All terms are positive and may be integrated one by one. Since $\int_0^\infty t^{2j-2}e^{-2zt}dt=(2j-2)!/(2z)^{2j-1}$, the result is

$$T(z)=\sum_{j=1}^\infty\frac{d_j}{z^{2j+1}},\qquad d_j=\frac{1}{(j+1)(j+2)(2j-1)(2j+1)},\qquad z\ge1. \tag{22}$$

Both $c_j$ and $d_j$ fall off as $j^{-4}$, so each series converges uniformly on its range, including $z=1$.

### The integral over momentum transfer

Let $z_c<1$, which by Eq. (12) means $r_s<3\pi/\alpha=18.1$. Splitting the integral (11) at $z=1$ and inserting the two series gives

$$\frac{\epsilon_>}{\mathrm{Ry}}=A\ln z_c^2-\frac{3K}{\pi^2}+\rho(z_c), \tag{23}$$

with

$$A=\frac{3T(0)}{2\pi^2}=\frac{1-\ln2}{\pi^2},\qquad K=\sum_{j=1}^\infty\left(\frac{c_j}{2j}+\frac{d_j}{2j+1}\right),$$

$$\rho(z_c)=\frac{3}{\pi^2}\sum_{j=1}^\infty\frac{c_j\,z_c^{2j}}{2j}=-\frac{z_c^2}{4\pi^2}+O(z_c^4).$$

The constant $K$ follows from the partial fractions

$$c_j=-\frac{1}{15(j+1)}+\frac{1}{4(2j+1)}-\frac{1}{6(2j-1)}+\frac{1}{20(2j-3)},$$

$$d_j=-\frac{1}{15(j+2)}+\frac{1}{3(j+1)}+\frac{2}{15(2j-1)}-\frac{2}{3(2j+1)}.$$

Each resulting sum either telescopes or reduces to $\sum_{j\ge1}[1/(2j-1)-1/(2j)]=\ln2$ or to $\sum_{j\ge1}(2j-1)^{-2}=\pi^2/8$. Taking the terms in the order written,

$$\sum_{j=1}^\infty\frac{c_j}{2j}=-\frac{1}{30}+\frac{1-\ln2}{4}-\frac{\ln2}{6}+\frac{\ln2-1}{60}=\frac{1-2\ln2}{5},$$

$$\sum_{j=1}^\infty\frac{d_j}{2j+1}=-\frac{4\ln2-1}{90}+\frac{2\ln2-1}{3}+\frac{1}{15}-\frac23\left(\frac{\pi^2}{8}-1\right)=\frac{37}{90}+\frac{28}{45}\ln2-\frac{\pi^2}{12}.$$

Their sum is

$$K=\frac{11}{18}+\frac29\ln2-\frac{\pi^2}{12}=-0.0573. \tag{24}$$

The remainder $\rho$ is of order $z_c^2\propto r_s$ and is dropped under P5. With $z_c^2=\alpha r_s/3\pi$, Eq. (23) becomes

$$\frac{\epsilon_>}{\mathrm{Ry}}=A\ln r_s+A\ln\frac{\alpha}{3\pi}-\frac{3K}{\pi^2}=-0.0726+0.0311\,\ln r_s. \tag{25}$$

## 6. The interpolation formula

Adding Eqs. (18) and (25) gives

$$\frac{\epsilon_c}{\mathrm{Ry}}=C+A\ln r_s,\qquad C=\frac{11}{(15\pi)^2}+\frac{2J}{3\pi^3}+A\ln\frac{\alpha}{3\pi}-\frac{3K}{\pi^2}.$$

Numerically,

$$\epsilon_c=\left(-0.1156+0.0311\,\ln r_s\right)\mathrm{Ry}. \tag{26}$$

This is the Nozières–Pines interpolation formula. It holds under premises P1–P5, with $z_c<1$.

The logarithm comes from the range between $q_c\propto k_Fr_s^{1/2}$ and $2k_F$, over which Eq. (11) accumulates the integral of $T(0)\,dz/z$. Its coefficient is fixed by P3. Keeping the parallel-spin direct term above $q_c$ without its exchange partner would double Eq. (11), and with it $A$.

The effect of the truncation in Eq. (17) is found by integrating Eq. (8) over $y$ first, with $R=R_0$. An integration by parts gives the untruncated constant

$$\tilde B=\frac{6}{\pi^3}\int_0^\infty\left[y_c^4\ln\left(1+\frac{R_0}{y_c^2}\right)-R_0\,y_c^2-R_0^2\ln\left(1+\frac{y_c^2}{R_0}\right)\right]du. \tag{27}$$

At $y_c=1/\sqrt3$, quadrature gives $\tilde B=-0.0458$. The powers beyond the fifth thus amount to $-0.0028$ Ry at every density.

The effect of P4 is found by letting $y_c$ be any positive constant, independent of density. The untruncated sum is then $\tilde B(y_c)+A\ln(\kappa^2y_c^2)-3K/\pi^2$, in rydbergs. The coefficient of $\ln r_s$ remains $A$, while the constant changes at the rate $D_a-D(y_c)$ per unit of $\ln y_c$, where $D_a=3T(0)/\pi^2$ and

$$D(y)=\frac{24}{\pi^3}\,y^4\int_0^\infty\left[\frac{R_0}{y^2}-\ln\left(1+\frac{R_0}{y^2}\right)\right]du. \tag{28}$$

Here $D$ and $D_a$ are the magnitudes of the ring contribution and of the antiparallel-spin contribution per unit of $\ln q$, both for $z\to0$. At the junction, $D(1/\sqrt3)=0.0598$ and $D_a=0.0622$. The two integrands therefore join with a mismatch of 3.8 per cent, and the untruncated constant changes by $0.0023$ Ry per unit of $\ln y_c$ at this point.

## 7. Numerical illustration: aluminium

The conduction electrons of aluminium are modelled as a uniform gas with the given density parameter $r_s=2.07$; the numbers below belong to this model. Section 1 gives $k_F=17.5\ \mathrm{nm}^{-1}$, $E_F=11.7$ eV and $\hbar\omega_p=15.8$ eV. The dividing wave number is $q_c=11.9\ \mathrm{nm}^{-1}$. Hence $z_c=0.338$, and the condition $z_c<1$ is met.

The table compares the interpolation formula with the integrals that define it under P1–P4. In the last column, $\epsilon_<$ is Eq. (8) evaluated by quadrature with the full Lindhard function, and $\epsilon_>$ is Eq. (23) with $\rho$ retained.

| Contribution | Eqs. (18), (25) and (26), in Ry | Without P5, in Ry |
|---|---|---|
| $\epsilon_<$, rings with $q<q_c$ | $-0.0430$ | $-0.0445$ |
| $\epsilon_>$, antiparallel spins with $q>q_c$ | $-0.0500$ | $-0.0528$ |
| $\epsilon_c$ | $-0.0930$ | $-0.0974$ |

The difference between the columns has three sources. The higher powers of $y_c$ contribute $-0.0028$ Ry, the dependence of $R$ on $z$ below $q_c$ contributes $0.0012$ Ry, and $\rho$ contributes $-0.0029$ Ry. Together they make the two values of $\epsilon_c$ differ by 4.5 per cent of the value without P5.

At $r_s=2.07$, the Nozières–Pines formula (26) gives a correlation energy per electron of

$$\epsilon_c=-0.0930\ \mathrm{Ry}=−1.27\ \mathrm{eV}.$$